# Strong confinement of an electron–hole pair in a spherical nanocrystal: a numerical check

```python
"""Strong confinement of an electron-hole pair in a sphere (Hartree atomic units).
Tests E = pi^2/(2 mu R^2) - C/(eps R) - gamma Ry*, C = 2 - Si(2pi)/pi + Si(4pi)/(2pi),
by finite differences, symbolic algebra, quadrature, Fourier space, Monte Carlo,
configuration interaction (CI) and an explicitly correlated (Hylleraas) basis.
Scaled Hamiltonian on the unit ball: h = -(ae/2)Lap_e - (ah/2)Lap_h - g/s, g = R/a."""
import numpy as np, sympy as sp, mpmath as mp
from math import pi, sqrt
from scipy import constants as sc
from scipy.special import spherical_jn as jn, sici, eval_legendre
from scipy.optimize import brentq
from scipy.integrate import quad, dblquad
from scipy.linalg import eigh, eigh_tridiagonal

def gauss(n, a, b):
    x, w = np.polynomial.legendre.leggauss(n)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2
dens = lambda x: 2 * np.sin(pi * x) ** 2          # radial density of the 1s state

# Bessel zeros, and one-particle levels by finite differences (error O(h^2))
LMAX, NMAX = 9, 10
scan = np.arange(1.0, 60.0, 0.1)
zeros = []
for l in range(LMAX + 1):
    v = jn(l, scan)
    idx = np.where(v[:-1] * v[1:] < 0)[0][:NMAX]
    zeros.append(np.array([brentq(lambda q: jn(l, q), scan[i], scan[i + 1], xtol=1e-14) for i in idx]))
nfd = 2000; hfd = 1 / nfd; xg = hfd * np.arange(1, nfd)
for l, z in ((0, pi), (1, zeros[1][0])):
    e = eigh_tridiagonal(1 / hfd**2 + l * (l + 1) / (2 * xg**2), -0.5 / hfd**2 * np.ones(nfd - 2),
                         select='i', select_range=(0, 0))[0][0]
    assert abs(e / (z * z / 2) - 1) < 1e-5

# Closed form of C: Si from its series, antiderivative checked symbolically
mp.mp.dps = 30
si_series = lambda t: float(mp.fsum((-1)**n * t**(2*n+1) / ((2*n+1) * mp.factorial(2*n+1)) for n in range(60)))
si2, si4 = si_series(2 * mp.pi), si_series(4 * mp.pi)
assert abs(si2 - sici(2 * pi)[0]) < 1e-12 and abs(si4 - sici(4 * pi)[0]) < 1e-12
C = 2 - si2 / pi + si4 / (2 * pi)
xs = sp.symbols('x', positive=True); k2 = 2 * sp.pi
enclosed = xs - sp.sin(k2 * xs) / k2
anti = 2 * (xs - sp.sin(k2*xs)/k2 - sp.Si(k2*xs)/k2 + sp.Si(2*k2*xs)/(2*k2))
for pt in (sp.Rational(1, 7), sp.Rational(3, 5), sp.Rational(9, 10)):
    assert abs((sp.diff(enclosed, xs) - 2 * sp.sin(sp.pi * xs)**2).subs(xs, pt).evalf(25)) < 1e-18
    assert abs((sp.diff(anti, xs) - 4 * sp.sin(sp.pi*xs)**2 * enclosed / xs).subs(xs, pt).evalf(25)) < 1e-18
# Shell theorem from the angular integral itself
assert abs(quad(lambda c: 0.5 / sqrt(0.49 + 0.16 - 0.56 * c), -1, 1)[0] - 1 / 0.7) < 1e-10
C_rad = 2 * dblquad(lambda y, x: dens(x) * dens(y) / x, 0, 1, 0, lambda x: x)[0]
D = 2 * dblquad(lambda y, x: dens(x) * dens(y) * (x + y * y / (3 * x)), 0, 1, 0, lambda x: x)[0]
xq, wq = gauss(200, 0, 1); C_four = 0.0
for q0 in range(0, 200, 5):                        # tail beyond q = 200 is ~1e-14
    q, w = gauss(20, q0, q0 + 5)
    C_four += 2 / pi * w @ (np.sinc(np.outer(q, xq) / pi) @ (wq * dens(xq)))**2
rng = np.random.default_rng(1); nmc = 1000000
r = rng.random(5 * nmc); r = r[rng.random(5 * nmc) < np.sin(pi * r)**2]
r1, r2 = r[:nmc], r[nmc:2 * nmc]
sep = np.sqrt(r1**2 + r2**2 - 2 * r1 * r2 * rng.uniform(-1, 1, nmc))
C_mc, C_err = (1 / sep).mean(), (1 / sep).std() / sqrt(nmc)
assert abs(C_rad - C) < 1e-8 and abs(C_four - C) < 1e-9 and abs(C_mc - C) < 5 * C_err
assert abs(sep.mean() - D) < 5 * sep.std() / sqrt(nmc)
gam_lin = 4 * (C * D - 1)**2

# CI: matrix of 1/s between L = 0 pair states (inner radius written as x*t)
x, wx = gauss(72, 0, 1); cg, wc = gauss(30, -1, 1); n = NMAX
rad = lambda l, pts: np.array([sqrt(2) / abs(jn(l + 1, z)) * pts * jn(l, z * pts) for z in zeros[l]])
U = [rad(l, x) for l in range(LMAX + 1)]
W = [rad(l, np.outer(x, x)).transpose(1, 0, 2) for l in range(LMAX + 1)]
for l in range(LMAX + 1):
    assert np.abs((U[l] * wx) @ U[l].T - np.eye(n)).max() < 1e-10
V = np.zeros(((LMAX + 1) * n * n,) * 2)
for l1 in range(LMAX + 1):
    for l2 in range(l1, LMAX + 1):
        ker = np.zeros_like(x)
        for k in range(l2 - l1, l1 + l2 + 1, 2):
            ang = sqrt((2*l1+1) * (2*l2+1)) / 2 * wc @ (eval_legendre(l1, cg) * eval_legendre(k, cg) * eval_legendre(l2, cg))
            ker += ang * wx * x**k
        F = np.einsum('ai,ci,i->aci', U[l1], U[l2], wx).reshape(n * n, -1)
        G = np.matmul(W[l1] * ker, W[l2].transpose(0, 2, 1)).reshape(len(x), n * n)
        B = F @ G
        B = (B + B.T).reshape(n, n, n, n).transpose(0, 2, 1, 3).reshape(n * n, n * n)
        s1, s2 = slice(l1*n*n, (l1+1)*n*n), slice(l2*n*n, (l2+1)*n*n)
        V[s1, s2] = B; V[s2, s1] = B.T
kin = lambda ae, ah: np.concatenate([(ae * z[:, None]**2 + ah * z[None, :]**2).ravel() / 2 for z in zeros])
h_ci = lambda g, ae, ah: eigh(np.diag(kin(ae, ah)) - g * V, eigvals_only=True, subset_by_index=[0, 0])[0]
gam_ci = lambda ae, ah: 2 * np.sum(V[0, 1:]**2 / (kin(ae, ah)[1:] - pi**2 / 2))

# Correlated basis: Psi = Phi * polynomial(xe, xh, s), total degree <= 6
(a, wa), (sg, ws) = gauss(28, 0, 1), gauss(10, -1, 1)
big, tt, sig = [m.ravel() for m in np.meshgrid(a, a, sg, indexing='ij')]
small = big * tt; s = big + small * sig
wt = np.einsum('i,j,k->ijk', wa, wa, ws).ravel() * dens(big) * dens(small) * s / 2
xe, xh = np.concatenate([big, small]), np.concatenate([small, big])
s, wt = np.tile(s, 2), np.tile(wt, 2)
assert abs(wt.sum() - 1) < 1e-11 and abs(wt @ s - D) < 1e-8 and abs(wt @ (1 / s) - C) < 1e-10
pw = [(i, j, k) for i in range(7) for j in range(7 - i) for k in range(7 - i - j)]
X, Y, Z = 2 * xe - 1, 2 * xh - 1, s - 1
dp = lambda t, m: m * t**(m - 1) if m else 0 * t
f = np.array([X**i * Y**j * Z**k for i, j, k in pw])
fx = np.array([2 * dp(X, i) * Y**j * Z**k for i, j, k in pw])
fy = np.array([2 * X**i * dp(Y, j) * Z**k for i, j, k in pw])
fs = np.array([X**i * Y**j * dp(Z, k) for i, j, k in pw])
def grad2(fr, p, q):
    cross = (fr * wt * (p*p + s*s - q*q) / (2 * p * s)) @ fs.T
    return (fr * wt) @ fr.T + (fs * wt) @ fs.T + cross + cross.T
Ke, Kh, S, Vs = grad2(fx, xe, xh), grad2(fy, xh, xe), (f * wt) @ f.T, (f * wt / s) @ f.T
def whiten(A):                                     # canonical orthogonalization
    d = 1 / np.sqrt(np.diag(A)); e, v = eigh(A * np.outer(d, d)); keep = e > 1e-11 * e.max()
    return d[:, None] * v[:, keep] / np.sqrt(e[keep])
Q = whiten(S); b = f @ (wt * (1 / s - C))
h_hy = lambda g, ae, ah: pi**2 / 2 + eigh(Q.T @ ((ae*Ke + ah*Kh) / 2 - g*Vs) @ Q, eigvals_only=True)[0]
gam_hy = lambda ae, ah: 2 * np.sum((whiten(((ae*Ke + ah*Kh) / 2)[1:, 1:]).T @ b[1:])**2)
assert pw[1] == (0, 0, 1) and abs(2 * b[1]**2 / ((0.3*Ke + 0.7*Kh)[1, 1] / 2) - gam_lin) < 1e-7

# CdSe-like chosen inputs
HA = sc.physical_constants['Hartree energy in eV'][0]
BOHR = sc.physical_constants['Bohr radius'][0] * 1e9
me, mh, eps, Eg_eV = 0.13, 0.45, 10.6, 1.74
mu = me * mh / (me + mh); ae, ah = mu / me, mu / mh; aB = eps / mu; Ry = mu / (2 * eps**2)
C_slope = (h_ci(-0.01, ae, ah) - h_ci(0.01, ae, ah)) / 0.02
assert abs(C_slope - C) < 1e-4                     # O(g^2) error
rem = lambda g: 2 * (pi**2 / 2 - C * g - h_ci(g, ae, ah)) / g**2
assert abs(2 * rem(0.02) - rem(0.04) - gam_ci(ae, ah)) < 5e-4
print(f"Hartree = {HA:.4f} eV, bohr = {BOHR:.6f} nm")
print(f"first zeros: j0 {zeros[0][0]:.5f}, j1 {zeros[1][0]:.5f}; pi^2/2 = {pi**2/2:.5f}")
print(f"Si(2pi) = {si2:.7f}, Si(4pi) = {si4:.7f}")
print(f"Si(2pi)/pi = {si2/pi:.7f}, Si(4pi)/(2pi) = {si4/(2*pi):.7f}")
print(f"C closed = {C:.7f}, radial = {C_rad:.7f}, Fourier = {C_four:.7f}")
print(f"C Monte Carlo = {C_mc:.4f} +- {C_err:.4f}, CI slope = {C_slope:.5f}")
print(f"2C = {2*C:.5f}, 2C/pi^2 = {2*C/pi**2:.5f}, terms equal at R/a = {pi**2/(2*C):.4f}")
print(f"D = <s> = {D:.6f} R, CD-1 = {C*D-1:.5f}, bound 4(CD-1)^2 = {gam_lin:.4f}")
print(f"bases: CI lmax {LMAX}, nmax {NMAX}, {len(V)} states; correlated {len(pw)} functions")
for ratio in (1.0, mh / me, 10.0):
    p, q = ratio / (1 + ratio), 1 / (1 + ratio); g1, g2 = gam_ci(p, q), gam_hy(p, q)
    assert abs(g1 - g2) < 2e-3 and min(g1, g2) > gam_lin   # CI cusp truncation ~1e-3
    print(f"gamma(mh/me = {ratio:.3f}): sum over states {g1:.4f}, Hylleraas {g2:.4f}")
gam = gam_hy(ae, ah)
print(f"inputs: me = {me}, mh = {mh}, eps = {eps}, Eg = {Eg_eV} eV = {Eg_eV/HA:.6f} Ha")
print(f"mu = {mu:.5f}, alpha_e = {ae:.4f}, alpha_h = {ah:.4f}")
print(f"a = {aB:.2f} bohr = {aB*BOHR:.3f} nm; eps/mh = {eps/mh:.2f} bohr = {eps/mh*BOHR:.3f} nm")
print(f"Ry* = {Ry*1e3:.4f} mHa = {Ry*HA*1e3:.2f} meV; gamma Ry* = {gam*Ry*1e3:.4f} mHa = {gam*Ry*HA*1e3:.2f} meV")
print("R/nm R/bohr g | kin, Coul, 2-term, 3-term, CI, corr. (mHa) | err/Ry*, err/meV, err/%")
for Rnm in (1.0, 1.5, 2.0, 3.0, 4.0, 5.0):
    R = Rnm / BOHR; g = R / aB; T, Vc = pi**2 / (2 * mu * R**2), -C / (eps * R)
    Eci, Ehy = h_ci(g, ae, ah) / (mu * R**2), h_hy(g, ae, ah) / (mu * R**2)
    assert abs(Eci - Ehy) < 5e-3 * Ry and max(Eci, Ehy) < T + Vc
    assert abs(T + Vc - gam * Ry - Ehy) < abs(T + Vc - Ehy)
    si = (sc.hbar*pi)**2 / (2*mu*sc.m_e*(Rnm*1e-9)**2) - C*sc.e**2 / (4*pi*sc.epsilon_0*eps*Rnm*1e-9)
    assert abs(si / sc.e / ((T + Vc) * HA) - 1) < 1e-7
    err = T + Vc - Ehy
    print(f"{Rnm:.1f} {R:.2f} {g:.3f} | {T*1e3:.3f} {Vc*1e3:.3f} {(T+Vc)*1e3:.3f} {(T+Vc-gam*Ry)*1e3:.3f} "
          f"{Eci*1e3:.3f} {Ehy*1e3:.3f} | {err/Ry:.3f} {err*HA*1e3:.2f} {100*err/Ehy:.2f}")
# Detail at R = 2 nm, with a two-band nonparabolicity estimate for the electron
R = 2.0 / BOHR; Eg = Eg_eV / HA; k = pi / R
Te, Th, Vc = k*k / (2*me), k*k / (2*mh), -C / (eps * R)
Ehy = h_hy(R / aB, ae, ah) / (mu * R**2)
Tnp = Eg / 2 * (sqrt(1 + 4 * Te / Eg) - 1); P = sqrt(Eg / (2 * me))
assert abs(np.linalg.eigvalsh([[Eg, k * P], [k * P, 0]])[1] - Eg - Tnp) < 1e-13
print(f"R = 2 nm: k = pi/R = {k:.5f} /bohr, Coulomb/kinetic = {-Vc/(Te+Th):.4f}")
for name, val in (("electron kinetic", Te), ("hole kinetic", Th), ("Coulomb", Vc),
                  ("Eg + two-term", Eg + Te + Th + Vc), ("Eg + numerical", Eg + Ehy),
                  ("electron kinetic, two-band", Tnp), ("two-band lowering", Te - Tnp),
                  ("Eg + two-term, two-band electron", Eg + Tnp + Th + Vc)):
    print(f"  {name} = {val*1e3:.3f} mHa = {val*HA:.4f} eV")
print(f"rough observed first absorption near R = 2 nm: ~2.1 eV = ~{2.1/HA*1e3:.0f} mHa (rough)")
print(f"overshoot of Eg + two-term over that: ~{(Eg+Te+Th+Vc)*HA-2.1:.1f} eV (rough)")
print("ALL CHECKS PASSED")
```

It prints:

```
Hartree = 27.2114 eV, bohr = 0.052918 nm
first zeros: j0 3.14159, j1 4.49341; pi^2/2 = 4.93480
Si(2pi) = 1.4181516, Si(4pi) = 1.4921612
Si(2pi)/pi = 0.4514117, Si(4pi)/(2pi) = 0.2374848
C closed = 1.7860732, radial = 1.7860732, Fourier = 1.7860732
C Monte Carlo = 1.7880 +- 0.0013, CI slope = 1.78608
2C = 3.57215, 2C/pi^2 = 0.36193, terms equal at R/a = 2.7629
D = <s> = 0.699322 R, CD-1 = 0.24904, bound 4(CD-1)^2 = 0.2481
bases: CI lmax 9, nmax 10, 1000 states; correlated 84 functions
gamma(mh/me = 1.000): sum over states 0.2781, Hylleraas 0.2785
gamma(mh/me = 3.462): sum over states 0.3059, Hylleraas 0.3063
gamma(mh/me = 10.000): sum over states 0.4017, Hylleraas 0.4021
inputs: me = 0.13, mh = 0.45, eps = 10.6, Eg = 1.74 eV = 0.063944 Ha
mu = 0.10086, alpha_e = 0.7759, alpha_h = 0.2241
a = 105.09 bohr = 5.561 nm; eps/mh = 23.56 bohr = 1.247 nm
Ry* = 0.4488 mHa = 12.21 meV; gamma Ry* = 0.1375 mHa = 3.74 meV
R/nm R/bohr g | kin, Coul, 2-term, 3-term, CI, corr. (mHa) | err/Ry*, err/meV, err/%
1.0 18.90 0.180 | 137.007 -8.917 128.091 127.953 127.950 127.950 | 0.314 3.84 0.11
1.5 28.35 0.270 | 60.892 -5.944 54.948 54.810 54.805 54.805 | 0.319 3.89 0.26
2.0 37.79 0.360 | 34.252 -4.458 29.794 29.656 29.649 29.649 | 0.323 3.94 0.49
3.0 56.69 0.539 | 15.223 -2.972 12.251 12.113 12.102 12.102 | 0.332 4.05 1.23
4.0 75.59 0.719 | 8.563 -2.229 6.334 6.196 6.181 6.181 | 0.341 4.16 2.47
5.0 94.49 0.899 | 5.480 -1.783 3.697 3.560 3.540 3.540 | 0.350 4.27 4.43
R = 2 nm: k = pi/R = 0.08312 /bohr, Coulomb/kinetic = 0.1302
  electron kinetic = 26.575 mHa = 0.7231 eV
  hole kinetic = 7.677 mHa = 0.2089 eV
  Coulomb = -4.458 mHa = -0.1213 eV
  Eg + two-term = 93.737 mHa = 2.5507 eV
  Eg + numerical = 93.592 mHa = 2.5468 eV
  electron kinetic, two-band = 20.196 mHa = 0.5496 eV
  two-band lowering = 6.379 mHa = 0.1736 eV
  Eg + two-term, two-band electron = 87.359 mHa = 2.3772 eV
rough observed first absorption near R = 2 nm: ~2.1 eV = ~77 mHa (rough)
overshoot of Eg + two-term over that: ~0.5 eV (rough)
ALL CHECKS PASSED
```
